# Dielectric mixing fractions for hybrid functionals across the Si/SiO2 interface

**Data and conventions.** Formulas are in Hartree atomic units; numerical lengths and energies are in nm and eV. Material 1 is Si, with electronic dielectric constant $\epsilon_1=11.9$. Material 2 is SiO2, with $\epsilon_2=2.2$. Both are treated as isotropic.

A global hybrid uses the exchange operator

$$V_x=\alpha V_F+(1-\alpha)v_x^{\rm sl},\qquad V_F(\mathbf r,\mathbf r')=-\frac{\rho(\mathbf r,\mathbf r')}{|\mathbf r-\mathbf r'|},$$

where $\rho$ is the same-spin density matrix, $v_x^{\rm sl}$ is a local semilocal potential, and $\alpha$ is one number for the whole cell. Correlation stays semilocal.

Near the fractions of interest, take each bulk gap as $E_i(\alpha)=g_i+s_i\alpha$. Rough typical inputs are $g_1=0.6$ eV and $s_1=4.8$ eV for Si, and $g_2=5.8$ eV and $s_2=10$ eV for SiO2. The slopes are per unit $\alpha$.

## Part (a): the fraction in each bulk

*The static screened self-energy is*

$$\Sigma(\mathbf r,\mathbf r')=-\rho(\mathbf r,\mathbf r')W(\mathbf r,\mathbf r')+\tfrac12\delta(\mathbf r-\mathbf r')\,[W-v](\mathbf r,\mathbf r'),$$

*with $v=1/r$ and $r=|\mathbf r-\mathbf r'|$. Use the model screening function*

$$\epsilon(q)=1+\left[\frac{1}{\epsilon_\infty-1}+\frac{q^2}{k^2}\right]^{-1}$$

*to find $W(r)$. Choose $\alpha$ so that the hybrid has the correct long-range nonlocal exchange, and evaluate it for both materials.*

**Answer.** Put $a=1/(\epsilon_\infty-1)$ and $x=q^2/k^2$. Then $\epsilon=(1+a+x)/(a+x)$, so

$$\frac1{\epsilon(q)}=1-\frac1{1+a+x}=1-\frac{k^2}{q^2+\mu^2},\qquad \mu^2=k^2(1+a)=k^2\frac{\epsilon_\infty}{\epsilon_\infty-1}.$$

The screened interaction is $W(q)=4\pi/[q^2\epsilon(q)]$. Partial fractions give

$$\frac{k^2}{q^2(q^2+\mu^2)}=\frac{k^2}{\mu^2}\left[\frac1{q^2}-\frac1{q^2+\mu^2}\right],\qquad \frac{k^2}{\mu^2}=1-\frac1{\epsilon_\infty}.$$

The Fourier transforms of $4\pi/q^2$ and $4\pi/(q^2+\mu^2)$ are $1/r$ and $e^{-\mu r}/r$. Therefore

$$rW(r)=1-\left(1-\frac1{\epsilon_\infty}\right)(1-e^{-\mu r})=\frac1{\epsilon_\infty}+\left(1-\frac1{\epsilon_\infty}\right)e^{-\mu r}.$$

I call $rW$ the pair fraction: it is the ratio of screened to bare interaction for a pair of points. It tends to 1 at contact, where there is no room for screening, and to $1/\epsilon_\infty$ at large distance.

The nonlocal part of the hybrid is $-\alpha\rho/r$, and that of $\Sigma$ is $-\rho W$. Equating them for $\mu r\gg1$ gives

$$\alpha=\frac1{\epsilon_\infty}.$$

The numbers are $\alpha_1=1/11.9=0.084$ and $\alpha_2=1/2.2=0.455$. The limits are sensible: $\epsilon_\infty\to1$ restores full Fock exchange, and $\epsilon_\infty\to\infty$ gives $\alpha\to0$, in line with a screened interaction that has no long-range tail.

The second term of $\Sigma$, the Coulomb hole, is local. Since $1-e^{-\mu r}\to\mu r$ at small $r$, its strength is

$$\tfrac12[W-v]_{r\to0}=-\tfrac12\left(1-\frac1{\epsilon_\infty}\right)\mu.$$

In a uniform medium this constant moves both band edges equally and leaves the gap alone. The hybrid has no such term, and its semilocal potential is not constructed to reproduce this constant.

To size $\mu$, let $k$ be the Thomas–Fermi wavevector of a uniform gas with the valence density $n$. From $n=k_F^3/3\pi^2$ and $E_F=k_F^2/2$,

$$k^2=4\pi\frac{dn}{dE_F}=4\pi\frac{k_F}{\pi^2}=\frac{4k_F}{\pi}.$$

Silicon has 32 valence electrons in a cubic cell of edge 0.543 nm, so $n=200$ nm$^{-3}$ and $\mu=21.8$ nm$^{-1}$. Silica of density 2.2 g/cm$^3$ has 16 valence electrons per formula unit, so $n=353$ nm$^{-3}$ and $\mu=31.1$ nm$^{-1}$. At a bond length, 0.235 nm in Si and 0.16 nm in SiO2, the pair fractions are 0.0895 and 0.458. In this model the long-range value is nearly reached there, but not at shorter distances. Part (e) returns to this point.

The constant needed here is the electronic one, because the ions are too slow to follow electronic exchange. Silicon is nonpolar, so its static and electronic constants nearly coincide. For SiO2 the static constant is about 3.9, which would give $\alpha=0.256$ instead of 0.455.

## Part (b): the fraction at the interface

*Let the two media meet at an abrupt plane. Treat each by its dielectric constant, with no short-range correction. Find the pair fraction for two points on the same side and for two points on opposite sides. What happens for widely separated points near the plane?*

**Answer.** Place a unit charge in medium 1 at $z=-d$, with the interface at $z=0$ and medium 2 at $z>0$. Let $R$ be the distance from the charge and $R'$ the distance from its mirror point at $z=+d$. Try

$$W_{z<0}=\frac1{\epsilon_1}\left(\frac1R+\frac{\beta}{R'}\right),\qquad W_{z>0}=\frac{\gamma}{R}.$$

Both satisfy Poisson's equation in their own regions, since the mirror point lies outside medium 1. Two interface conditions fix the constants.

On the plane $R=R'$, so continuity of the potential requires $1+\beta=\epsilon_1\gamma$. There also

$$\partial_z\frac1R=-\frac d{R^3},\qquad \partial_z\frac1{R'}=+\frac d{R^3}.$$

Continuity of $\epsilon\,\partial_zW$ then requires $-1+\beta=-\epsilon_2\gamma$, or $1-\beta=\epsilon_2\gamma$. Adding the two conditions gives $2=(\epsilon_1+\epsilon_2)\gamma$. Hence

$$\gamma=\frac2{\epsilon_1+\epsilon_2},\qquad \beta=\epsilon_1\gamma-1=\frac{\epsilon_1-\epsilon_2}{\epsilon_1+\epsilon_2}.$$

The pair fractions are

$$f_{11}=\frac1{\epsilon_1}\left[1+\frac{\epsilon_1-\epsilon_2}{\epsilon_1+\epsilon_2}\frac R{R'}\right],\qquad f_{12}=\frac2{\epsilon_1+\epsilon_2}.$$

For two points in medium 2, exchange the labels 1 and 2 in $f_{11}$.

Across the interface $f_{12}=2/14.1=0.142$, which is neither bulk value. A finite-difference solution of Poisson's equation confirms the formulas. For points at $z=-0.3$ and $+0.3$ nm, displaced sideways by 0.4 nm, both methods give 0.1418. For $z=-0.3$ and $-0.8$ nm with the same sideways displacement, both give 0.1157.

For a same-side pair deep in its own medium, $R\ll R'$ and the bulk value $1/\epsilon_1$ returns. For $R$ much larger than the depths, $R/R'\to1$ and

$$f_{11}\to\frac1{\epsilon_1}\,\frac{2\epsilon_1}{\epsilon_1+\epsilon_2}=\frac2{\epsilon_1+\epsilon_2}.$$

The same limit holds on the other side, because it is unchanged when the labels 1 and 2 are exchanged. As an example, put both points 1 nm deep and 0.5 nm apart. Then $R'=\sqrt{0.5^2+2^2}=2.06$ nm and $R/R'=0.243$. With $\beta=9.7/14.1=0.688$,

$$f_{11}=\frac{1+0.688\times0.243}{11.9}=0.098,\qquad f_{22}=\frac{1-0.688\times0.243}{2.2}=0.379.$$

At $R=20$ nm these become 0.142 and 0.143. Such distant pairs carry little exchange in an insulator, because $\rho(\mathbf r,\mathbf r')$ decays with distance. The pairs that matter most near the plane are close ones. In this model their fraction depends on position when both points lie on the same side, and equals the constant $f_{12}$ when they lie on opposite sides.

## Part (c): can one fraction serve both gaps?

*Call a fraction acceptable if each bulk gap lies within $t=0.2$ eV of the gap given by that material's own fraction $\alpha_i$. Decide whether an acceptable common fraction exists. Find the smallest possible value of the larger of the two errors.*

**Answer.** The target gaps are

$$E_1(\alpha_1)=0.6+4.8\times0.0840=1.00\ {\rm eV},\qquad E_2(\alpha_2)=5.8+10\times0.4545=10.35\ {\rm eV}.$$

At a common $\alpha$ the errors relative to them are $e_i=s_i(\alpha-\alpha_i)$. The condition $|e_i|\le t$ confines $\alpha$ to the window $\alpha_i\pm t/s_i$. Since $\alpha_2>\alpha_1$, the windows meet if and only if $\alpha_2-t/s_2\le\alpha_1+t/s_1$, that is,

$$\alpha_2-\alpha_1\le t\left(\frac1{s_1}+\frac1{s_2}\right).$$

The right side is $0.2\,(1/4.8+1/10)=0.062$, while the left side is 0.371. The windows are 0.042 to 0.126 for Si and 0.435 to 0.475 for SiO2. They do not meet, so no single global fraction is acceptable.

For the smallest worst error, let $M=\max(|e_1|,|e_2|)$. The triangle inequality gives

$$\alpha_2-\alpha_1\le|\alpha-\alpha_1|+|\alpha_2-\alpha|=\frac{|e_1|}{s_1}+\frac{|e_2|}{s_2}\le M\left(\frac1{s_1}+\frac1{s_2}\right).$$

Therefore

$$M\ge M_{\min}=\frac{s_1s_2}{s_1+s_2}(\alpha_2-\alpha_1).$$

Equality needs $\alpha$ between the two fractions and errors of equal size: $s_1(\alpha-\alpha_1)=s_2(\alpha_2-\alpha)$. Solving for $\alpha$,

$$\alpha_{\rm best}=\frac{s_1\alpha_1+s_2\alpha_2}{s_1+s_2}=\frac{0.403+4.545}{14.8}=0.334,$$

$$M_{\min}=\frac{48}{14.8}\times0.3705=1.20\ {\rm eV}.$$

The best compromise still misses by six times the tolerance. Other choices compare as follows, with errors relative to the own-fraction gaps:

| Common $\alpha$ | Si gap (eV) | Si error (eV) | SiO2 gap (eV) | SiO2 error (eV) |
|---|---:|---:|---:|---:|
| 0.084 | 1.00 | 0.00 | 6.64 | −3.71 |
| 0.250 | 1.80 | +0.80 | 8.30 | −2.05 |
| 0.334 | 2.21 | +1.20 | 9.14 | −1.20 |
| 0.455 | 2.78 | +1.78 | 10.35 | 0.00 |

The argument assumes straight lines $E_i(\alpha)$. Self-consistent PBE hybrid calculations in the 6-31G basis support this for two molecules at fixed geometry. At $\alpha=0.084$, the mean 0.269, and 0.455, the orbital gap of SiH4 is 10.341, 11.915 and 13.481 eV. For Si(OH)4 it is 7.722, 9.885 and 12.068 eV. The middle values lie within 0.01 eV of the straight lines through the end values, against rises of 3.1 and 4.3 eV. The absolute gaps are not converged in the basis: going to 6-31G* moves them by 0.2 to 0.35 eV, while the middle value for SiH4 stays within 0.01 eV of the line. This supports near-linearity but does not prove it for the solids, and the molecular slopes are not used for them.

## Part (d): can the band offsets rescue a single fraction?

*Let the Si gap lie inside the SiO2 gap. Find the common fraction that reproduces the sum of the valence and conduction offsets obtained with the two own fractions. Does it also give good gaps?*

**Answer.** With valence edges $E_{v,i}$ and conduction edges $E_{c,i}$ on a common energy scale,

$$(E_{v,1}-E_{v,2})+(E_{c,2}-E_{c,1})=(E_{c,2}-E_{v,2})-(E_{c,1}-E_{v,1})=E_2-E_1.$$

The sum is the gap difference, whatever the alignment. Its target is $10.345-1.003=9.34$ eV. For a common fraction $\alpha_*$ we require

$$g_2-g_1+(s_2-s_1)\alpha_*=g_2-g_1+s_2\alpha_2-s_1\alpha_1.$$

Hence, for $s_2\ne s_1$,

$$\alpha_*=\frac{s_2\alpha_2-s_1\alpha_1}{s_2-s_1}=\frac{4.545-0.403}{5.2}=0.797.$$

This exceeds both bulk fractions. The reason follows on subtracting $\alpha_2$:

$$\alpha_*-\alpha_2=\frac{s_1(\alpha_2-\alpha_1)}{s_2-s_1}>0\qquad(s_2>s_1).$$

Extrapolating the straight lines to $\alpha_*$ gives gaps of 4.42 and 13.77 eV. Both are too large by the same 3.42 eV, so the errors cancel in the difference. A correct offset sum is thus no evidence that either gap is right.

If instead $s_2<s_1$, subtracting $\alpha_1$ gives

$$\alpha_*-\alpha_1=\frac{s_2(\alpha_2-\alpha_1)}{s_2-s_1}<0,$$

and $\alpha_*$ lies below both fractions. If $s_2=s_1$, the gap difference does not depend on $\alpha$ and no solution exists for $\alpha_1\ne\alpha_2$.

The sum does not determine the two offsets separately. They also need the electrostatic alignment and the local energy shifts. The Coulomb-hole constants of part (a), for instance, are −14.4 eV in Si and −12.2 eV in SiO2 within that model. These values are sensitive to the large-$q$ form of $\epsilon(q)$: replacing $q^2/k^2$ by $1.563\,q^2/k^2+q^4/4\omega_p^2$ with $\omega_p^2=4\pi n$ (the Cappellini form) gives −7.5 and −6.1 eV. In such a model each constant cancels from its own bulk gap, but their difference does not cancel from the alignment.

## Part (e): does the conclusion survive the neglected effects?

*Estimate the effect of incomplete short-range screening by averaging the pair fraction over the exchange hole of a uniform gas. Then consider phonons, smaller slopes and a graded interface. Compare the model with the real materials.*

**Answer.** The same-spin density matrix of a uniform gas is

$$\rho(r)=\int_{k<k_F}\frac{d^3k}{(2\pi)^3}e^{i\mathbf k\cdot\mathbf r}=\frac{k_F^3}{2\pi^2}\frac{j_1(x)}x,\qquad x=k_Fr.$$

Its bare exchange energy has the radial weight $r^2\rho^2/r$, proportional to $j_1(x)^2/x$. Since $\int_0^\infty j_1^2\,dx/x=1/4$, the averaged fraction is

$$\bar\alpha=4\int_0^\infty\frac{j_1(x)^2}{x}\left[\frac1{\epsilon_\infty}+\left(1-\frac1{\epsilon_\infty}\right)e^{-\mu x/k_F}\right]dx.$$

With $k_F=18.1$ and 21.9 nm$^{-1}$, this gives 0.251 for Si and 0.534 for SiO2. The silicon value is three times its long-range value. Most of the exchange energy still comes from pairs farther apart than the screening length $1/\mu$. In silicon the average of $e^{-\mu r}$ over the hole is only 0.18, but this adds about 0.17 to a long-range value of just 0.084. A modest remainder of unscreened exchange therefore matters greatly when $1/\epsilon_\infty$ is small.

This average describes the total exchange energy, not the gap, so it sizes the neglected effect rather than supplying a better fraction. It does show that $1/\epsilon_\infty$ is a condition on the tail alone. If the averaged fractions define the target gaps, the least worst error falls from 1.20 to 0.92 eV. The averages depend on the screening model: the Cappellini form given in part (d) yields 0.335 and 0.581, and an error of 0.80 eV.

The other estimates also change the targets or the slopes:

- Electron–phonon coupling at 300 K lowers the gaps by roughly 0.1 eV in Si and 0.5 eV in SiO2. Dividing by the slopes lowers the target fractions by 0.021 and 0.050. With the original fractions as the starting point, the least worst error becomes 1.11 eV.
- Slopes 30% smaller in both materials, with the original fractions held fixed, give 0.84 eV.
- All three changes together, with the phonon shifts of the fractions kept at 0.021 and 0.050, give fractions of about 0.230 and 0.484 and an error of 0.58 eV. This is still nearly three times the tolerance. If the gap reductions of 0.1 and 0.5 eV are kept instead, the smaller slopes raise the shifts to 0.030 and 0.071, and the error is 0.55 eV.

An actual interface is not a mathematical plane. Let $\epsilon(z)$ pass from 11.9 to 2.2 as a hyperbolic tangent with length parameter 0.15 nm. For the first pair of part (b), the numerical pair fraction then rises from 0.142 to 0.152. The 7% holds for this pair. Closer pairs depend more on the profile: for $z=\pm0.1$ nm with a sideways displacement of 0.1 nm the fraction is 0.152 if $\epsilon$ follows the hyperbolic tangent and 0.184 if $1/\epsilon$ does. These changes concern the interface and do not alter the two bulk requirements.

For comparison with real materials, the room-temperature gap of silicon is about 1.1 eV and that of SiO2 is roughly 9 eV. The own-fraction gap of Si, 1.0 eV, is 0.1 eV low, and that of SiO2, 10.3 eV, is 1.3 eV high. These are clamped-ion gaps; subtracting the phonon reductions above turns the errors into about −0.2 and +0.85 eV, so $1/\epsilon_\infty$ with these rough inputs is not a reliable predictor of the oxide gap. If the fractions are fitted to the rough measured gaps instead, they are $(1.1-0.6)/4.8=0.10$ and $(9-5.8)/10=0.32$. The formula of part (c) then gives a least worst error of about 0.7 eV. The compromise $\alpha=0.334$ happens to place the oxide near 9 eV, but it gives silicon twice its measured gap.

The conclusion therefore holds for each set of targets considered here, at a tolerance of 0.2 eV. It would fail for a tolerance above the relevant $M_{\min}$, or for two materials whose fractions were close enough to satisfy the inequality of part (c). Within this form of hybrid, meeting both gap targets requires a mixing that varies with position or with the pair of points. Joining two bulk fractions at the plane would still leave the cross-interface value of part (b) to be supplied. The numerical output below lists most of the values used.

## Computed results

```
Si: eps 11.9, alpha = 1/eps 0.0840
  rough input: semilocal gap 0.6 eV, slope 4.8 eV
  gap at own alpha 1.003 eV
  alpha window for 0.2 eV: 0.0424 to 0.1257
  valence density 199.9 nm^-3, k_F 18.09 nm^-1
  k_TF 20.86 nm^-1, mu 21.80 nm^-1
  pair fraction at bond 0.235 nm: 0.0895
  Coulomb-hole shift -14.38 eV
SiO2: eps 2.2, alpha = 1/eps 0.4545
  rough input: semilocal gap 5.8 eV, slope 10.0 eV
  gap at own alpha 10.345 eV
  alpha window for 0.2 eV: 0.4345 to 0.4745
  valence density 352.8 nm^-3, k_F 21.86 nm^-1
  k_TF 22.93 nm^-1, mu 31.05 nm^-1
  pair fraction at bond 0.160 nm: 0.4583
  Coulomb-hole shift -12.20 eV
difference of fractions 0.3705
largest difference allowed by tolerance 0.0617
alpha of Si (0.0840): gaps Si 1.003, SiO2 6.640 eV
  errors Si +0.000, SiO2 -3.705 eV
alpha of SiO2 (0.4545): gaps Si 2.782, SiO2 10.345 eV
  errors Si +1.778, SiO2 +0.000 eV
alpha 0.25 (0.2500): gaps Si 1.800, SiO2 8.300 eV
  errors Si +0.797, SiO2 -2.045 eV
best compromise (0.3344): gaps Si 2.205, SiO2 9.144 eV
  errors Si +1.202, SiO2 -1.202 eV
least possible worst error 1.202 eV
sum of band offsets, own alphas 9.342 eV
single alpha giving that sum 0.7966
  Si gap there 4.423 eV, SiO2 13.766 eV
pair fraction across abrupt interface 0.1418
  z -0.3, 0.3, rho 0.4 nm: Poisson 0.1418, image 0.1418
  z -0.3, -0.8, rho 0.4 nm: Poisson 0.1157, image 0.1157
  z 0.2, 0.7, rho 0.4 nm: Poisson 0.2512, image 0.2512
Si, depth 1 nm: R 0.5 nm 0.0981, R 20 nm 0.1416
SiO2, depth 1 nm: R 0.5 nm 0.3787, R 20 nm 0.1434
graded interface (tanh length 0.15 nm), first pair 0.1520
SiH4 gaps at alpha Si, mean, SiO2: 10.341, 11.915, 13.481 eV
  slope 8.48 eV, midpoint deviation from line +0.0032 eV
Si(OH)4 gaps at alpha Si, mean, SiO2: 7.722, 9.885, 12.068 eV
  slope 11.73 eV, midpoint deviation from line -0.0097 eV
hole-averaged fractions: Si 0.251, SiO2 0.534
  least worst error with them 0.919 eV
rough phonon gap reduction: Si 0.1, SiO2 0.5 eV
  shift of alpha: Si -0.021, SiO2 -0.050
  least worst error with it 1.107 eV
least worst error, slopes 30% smaller 0.841 eV
least worst error, these three combined 0.577 eV
SiO2 static eps 3.9 would give alpha 0.2564
```
